# How strongly does one-axis twisting squeeze a collective spin?: a numerical check

```python
"""One-axis twisting, H = chi Jz^2, hbar = 1, x = chi t, N spins 1/2 along +x.
Result under test: J+(x) = J+ exp(i x (2 Jz + 1)); the exact moments
  <Jx> = (N/2) cos(x)^(N-1),   <Jz^2> = N/4,   <Jy^2> = (N/4) a,
  <JyJz + JzJy>/2 = (N/4) c,
  a = 1 + (N-1) (1 - cos(2x)^(N-2))/2,   c = (N-1) sin(x) cos(x)^(N-2);
and the least perpendicular variance over N/4, called xi_S^2, whose minimum is
  (3^(2/3)/2) N^(-2/3) at x = 3^(1/6) N^(-2/3) for large N.
xi_R^2 = xi_S^2 (N/2)^2 / <Jx>^2 is the metrological squeezing parameter.
"""
import numpy as np
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import minimize_scalar


def ladder(N):
    """Jz eigenvalues m and the elements <m+1|J+|m>."""
    J = N / 2
    m = np.arange(N + 1) - J
    return m, np.sqrt(J * (J + 1) - m[:-1] * (m[:-1] + 1))


def coherent_x(N):
    """Top eigenvector of Jx, found by diagonalization."""
    m, up = ladder(N)
    _, v = eigh_tridiagonal(np.zeros(N + 1), up / 2,
                            select='i', select_range=(N, N))
    return v[:, 0]


def evolved(N, x, start):
    """State at x, and Jx, Jy, Jz applied to it."""
    m, up = ladder(N)
    psi = start * np.exp(-1j * x * m**2)
    raised = np.zeros(N + 1, complex)
    lowered = np.zeros(N + 1, complex)
    raised[1:] = up * psi[:-1]
    lowered[:-1] = up * psi[1:]
    return psi, (raised + lowered) / 2, (raised - lowered) / 2j, m * psi


def state_data(N, x, start):
    """Mean spin vector and y-z covariance matrix from the state vector."""
    psi, jx, jy, jz = evolved(N, x, start)
    mean = np.array([np.vdot(psi, v).real for v in (jx, jy, jz)])
    cov = np.array([[np.vdot(u, v).real for v in (jy, jz)] for u in (jy, jz)])
    return mean, cov - np.outer(mean[1:], mean[1:])


def state_xi(N, x, start):
    return np.linalg.eigvalsh(state_data(N, x, start)[1])[0] * 4 / N


def closed(N, x):
    """Derived formulas: <Jx>, a, c, lambda_minus, lambda_plus."""
    logcos = 0.5 * np.log1p(-np.sin(x)**2)
    if np.cos(2 * x) > 0:
        loss = -np.expm1((N - 2) * 0.5 * np.log1p(-np.sin(2 * x)**2))
    else:
        loss = 1 - np.cos(2 * x)**(N - 2)
    a = 1 + (N - 1) * loss / 2
    c = (N - 1) * np.sin(x) * np.exp((N - 2) * logcos)
    big = (a + 1 + np.sqrt((a - 1)**2 + 4 * c**2)) / 2
    return N / 2 * np.exp((N - 1) * logcos), a, c, (a - c * c) / big, big


def xi_s(N, x):
    return closed(N, x)[3]


def xi_r(N, x):
    return closed(N, x)[3] * (N / 2)**2 / closed(N, x)[0]**2


def optimum(func, N):
    """Minimum over scaled time tau = x N^(2/3); returns tau and the value."""
    r = minimize_scalar(lambda tau: func(N, tau * N**(-2 / 3)),
                        bounds=(0.3, 3.0), method='bounded',
                        options={'xatol': 1e-9})
    return r.x, r.fun


# Operator identity, for integer and half-integer J
identity_error = 0.0
for N in (4, 7):
    m, up = ladder(N)
    Jz, Jp = np.diag(m), np.diag(up, -1)
    for x in (0.3, 1.7):
        left = expm(1j * x * Jz @ Jz) @ Jp @ expm(-1j * x * Jz @ Jz)
        right = Jp @ expm(1j * x * (2 * Jz + np.eye(N + 1)))
        identity_error = max(identity_error, np.abs(left - right).max())
assert identity_error < 1e-11

# Exact moments, least variance and its direction against state vectors
moment_error = 0.0
for N in (2, 5, 20, 101):
    start = coherent_x(N)
    for x in (0.02, 0.15, 0.6, 1.2):
        mean, cov = state_data(N, x, start)
        jx, a, c, small, big = closed(N, x)
        theory = np.array([[a, c], [c, 1.0]]) * N / 4
        err = max(np.abs(mean - [jx, 0, 0]).max(), np.abs(cov - theory).max())
        moment_error = max(moment_error, err / N**2)
        theta = -0.5 * np.arctan2(2 * c, a - 1)
        _, _, vy, vz = evolved(N, x, start)
        along = np.linalg.norm(np.cos(theta) * vz + np.sin(theta) * vy)**2
        assert abs(along - small * N / 4) < 1e-9 * N**2
        for t in np.linspace(0, np.pi, 91):
            other = np.linalg.norm(np.cos(t) * vz + np.sin(t) * vy)**2
            assert other > along - 1e-9 * N**2
assert moment_error < 1e-11

# Fixed scaled time: the error of tau^-2 + tau^4/6 must fall as N^(-2/3)
error_ratios = []
for tau in (0.8, 1.2, 1.5):
    errs = [xi_s(N, tau * N**(-2 / 3)) * N**(2 / 3) - tau**-2 - tau**4 / 6
            for N in (1e6, 1e9)]
    error_ratios.append(errs[0] / errs[1])
    assert abs(error_ratios[-1] / 100 - 1) < 0.1

# Expansions of the determinant and of the large eigenvalue
for tau in (0.8, 1.2, 1.5):
    N = 1e6
    eps = N**(-1 / 3)
    _, a, c, _, big = closed(N, tau * eps**2)
    series = 1 + tau**6 / 6 - eps * (tau**2 + tau**8 / 6)
    assert abs(a - c * c - series) < 20 * eps**2
    assert abs(big * eps**2 / tau**2 - 1 + eps * tau**2) < 10 * eps**2

# Bending: Gaussian phase-space average against the quantum determinant
tau0 = 3**(1 / 6)
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()
N = 1e6
x = tau0 * N**(-2 / 3)
z = np.sqrt(N) / 2 * nodes
curve = N / 2 * np.sin(2 * x * z)
slope = (weights @ (curve * z)) / (weights @ z**2)
bending = (weights @ (curve - slope * z)**2) / (N / 4)
initial_noise = weights @ np.cos(2 * x * z)**2
_, a, c, _, _ = closed(N, x)
determinant = a - c * c
assert abs(bending + initial_noise - determinant) < 10 * N**(-2 / 3)
assert abs(bending / (N**4 * x**6 / 6) - 1) < 0.03  # next term ~ N^(-1/3)

# Limits of the optima, with the first correction of the metrological one
const = 3**(2 / 3) / 2
for N in (1e4, 1e6, 1e9):
    eps = N**(-1 / 3)
    ts, vs = optimum(xi_s, N)
    tr, vr = optimum(xi_r, N)
    assert abs(vs / eps**2 - const) < 2 * eps**2
    assert abs(ts - tau0) < 5 * eps**2 + 1e-4  # flat minimum limits tau
    assert abs(vr / eps**2 - const * (1 + 3**(1 / 3) * eps)) < 5 * eps**2
    assert abs(tr - tau0 + np.sqrt(3) / 4 * eps) < 5 * eps**2 + 1e-4

# Longer times: limit at fixed beta = N x^2
late = []
for beta in (0.5, 1.0, 2.0):
    value = xi_s(1e6, np.sqrt(beta / 1e6))
    assert abs(value - (1 - beta / np.sinh(beta))) < 1e-4
    late.append((beta, value))

# Worked example from the state vector, with a scan of the half period
N, chi = 1000, 1.0
start = coherent_x(N)
tau, best = optimum(lambda n, x: state_xi(n, x, start), N)
x_best = tau * N**(-2 / 3)
scan_x = np.linspace(0, np.pi / 2, 4001)
scan = np.array([state_xi(N, x, start) for x in scan_x])
assert scan.min() > best - 1e-9
assert abs(scan_x[scan.argmin()] - x_best) < 2 * scan_x[1]
for x, value in zip(scan_x[1:-1], scan[1:-1]):
    bound = (N - 1) * np.sin(x) * np.cos(x)**(N - 2)
    assert 1 - value < bound + 1e-8
assert abs(best - optimum(xi_s, N)[1]) < 1e-8
mean, cov = state_data(N, x_best, start)
vals, vecs = np.linalg.eigh(cov)
angle = np.degrees(np.arctan(vecs[0, 0] / vecs[1, 0]))
metro = N * vals[0] / mean[0]**2
x_est = tau0 * N**(-2 / 3)
shear_part, bend_part = 1 / (N * x_est)**2, N**2 * x_est**4 / 6
tr, vr = optimum(xi_r, N)

print(f"largest error of operator identity: {identity_error:.1e}")
print(f"largest moment error / N^2: {moment_error:.1e}")
print(f"limit of x N^(2/3), 3^(1/6): {tau0:.5f}")
print(f"limit of xi_S^2 N^(2/3), 3^(2/3)/2: {const:.5f}")
print("error ratio N=1e6 to 1e9 at tau=0.8, 1.2, 1.5:",
      " ".join(f"{r:.1f}" for r in error_ratios))
print("Phase-space check at N = 1e6, x = 3^(1/6) N^(-2/3):")
print(f"  bending variance/(N/4): {bending:.5f}")
print(f"  initial noise/(N/4): {initial_noise:.5f}")
print(f"  quantum determinant a - c^2: {determinant:.5f}")
print("Optima: N, x N^(2/3), xi_S^2 N^(2/3), xi_R^2 N^(2/3)")
for n in (10, 100, 1000, 10**4, 10**6, 10**9):
    t1, v1 = optimum(xi_s, float(n))
    v2 = optimum(xi_r, float(n))[1]
    s = float(n)**(2 / 3)
    print(f"  {n:10d}  {t1:.4f}  {v1 * s:.5f}  {v2 * s:.5f}")
print("Late times, N = 1e6: beta = N x^2, xi_S^2")
for beta, value in late:
    print(f"  {beta:.1f}  {value:.5f}")
print(f"Example: N = {N}, chi = {chi:.1f} s^-1")
print(f"  best x: {x_best:.6f}")
print(f"  best time: {1e3 * x_best / chi:.3f} ms")
print(f"  mean spin <Jx>: {mean[0]:.3f}")
print(f"  variance of Jy: {cov[0, 0]:.2f}")
print(f"  variance of Jz: {cov[1, 1]:.2f}")
print(f"  covariance of Jy and Jz: {cov[0, 1]:.2f}")
print(f"  least variance: {vals[0]:.4f}")
print(f"  largest variance: {vals[1]:.2f}")
print(f"  angle theta from z towards y: {angle:.3f} degrees")
print(f"  xi_S^2: {best:.6f} = {10 * np.log10(best):.2f} dB")
print(f"  xi_R^2 at the same x: {metro:.6f} = {10 * np.log10(metro):.2f} dB")
print(f"  least xi_R^2: {vr:.6f} at x = {tr * N**(-2 / 3):.6f}")
print(f"  estimated best x: {x_est:.6f}")
print(f"  estimated shear part: {shear_part:.6f}")
print(f"  estimated bending part: {bend_part:.6f}")
print(f"  estimated xi_S^2: {shear_part + bend_part:.6f}")
print("OK")
```

Running it gives:

```
largest error of operator identity: 2.0e-15
largest moment error / N^2: 2.7e-16
limit of x N^(2/3), 3^(1/6): 1.20094
limit of xi_S^2 N^(2/3), 3^(2/3)/2: 1.04004
error ratio N=1e6 to 1e9 at tau=0.8, 1.2, 1.5: 99.7 95.2 95.8
Phase-space check at N = 1e6, x = 3^(1/6) N^(-2/3):
  bending variance/(N/4): 0.49285
  initial noise/(N/4): 0.98578
  quantum determinant a - c^2: 1.47883
Optima: N, x N^(2/3), xi_S^2 N^(2/3), xi_R^2 N^(2/3)
          10  1.1666  0.91005  1.43824
         100  1.1769  1.03276  1.35614
        1000  1.1939  1.04158  1.19498
       10000  1.1992  1.04067  1.11128
     1000000  1.2009  1.04008  1.05513
  1000000000  1.2009  1.04004  1.04154
Late times, N = 1e6: beta = N x^2, xi_S^2
  0.5  0.04048
  1.0  0.14908
  2.0  0.44856
Example: N = 1000, chi = 1.0 s^-1
  best x: 0.011939
  best time: 11.939 ms
  mean spin <Jx>: 465.636
  variance of Jy: 31175.14
  variance of Jz: 250.00
  covariance of Jy and Jz: 2777.04
  least variance: 2.6039
  largest variance: 31422.54
  angle theta from z towards y: -5.091 degrees
  xi_S^2: 0.010416 = -19.82 dB
  xi_R^2 at the same x: 0.012010 = -19.20 dB
  least xi_R^2: 0.011950 at x = 0.011520
  estimated best x: 0.012009
  estimated shear part: 0.006934
  estimated bending part: 0.003467
  estimated xi_S^2: 0.010400
OK
```
